# Electronic heat conduction in Cu6Sn5 estimated from its electrical resistivity: verification in Python

```python
# Result under test: the electronic thermal conductivity of a metal is
#   kappa_e = L0*T/rho,  L0 = (pi^2/3)*(kB/e)^2,
# about 42 W/(m K) for Cu6Sn5 with rho = 17.5 microohm cm at T = 300 K.
# Symbols: rho resistivity, T temperature, L Lorenz number, xi = (E-mu)/(kB T),
# x = phonon energy/(kB T), theta = Debye temperature, kF = Fermi wave number,
# qD = Debye wave number, g = (kF/qD)*(theta/T).
# Free electrons and Debye phonons are used only to test the law and to
# illustrate the neglected effects; they are not a band calculation of Cu6Sn5.
# The phonon model leaves out umklapp and, with a free-electron coupling, would
# supply only about 1-2% of rho. Its L/L0 therefore does not size the reduction
# in Cu6Sn5: wide-angle scattering by the same phonons brings L/L0 closer to 1.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import expit

kB, e, hbar, m = const.k, const.e, const.hbar, const.m_e
pi = np.pi


def gauss(a, b, n):
    nodes, weights = np.polynomial.legendre.leggauss(n)
    return 0.5*(b-a)*nodes + 0.5*(b+a), 0.5*(b-a)*weights


def fermi(xi):
    return expit(-xi)


def window(xi):
    return expit(xi)*expit(-xi)


# Inputs: posed resistivity, rough material data, chosen layer and heat flux
T = 300.0
T_use = 400.0
rho = 17.5e-8
density = 8300.0
bulk_modulus = 85e9
shear_modulus = 45e9
valence = (6*1 + 5*4)/11
atomic_mass = (6*63.546 + 5*118.710)/11*const.atomic_mass
thickness = 5e-6
heat_flux = 1e6

# Main estimate
L0 = pi**2/3*(kB/e)**2
kappa = L0*T/rho
area_resistance = thickness/kappa
temperature_drop = heat_flux*area_resistance

# Rough electron and phonon scales
n_atoms = density/atomic_mass
n_el = valence*n_atoms
kF = (3*pi**2*n_el)**(1/3)
EF = (hbar*kF)**2/(2*m)
tau = m/(n_el*e**2*rho)
electron_path = hbar*kF/m*tau
v_long = np.sqrt((bulk_modulus + 4*shear_modulus/3)/density)
v_trans = np.sqrt(shear_modulus/density)
v_debye = (3/(v_long**-3 + 2*v_trans**-3))**(1/3)
qD = (6*pi**2*n_atoms)**(1/3)
theta = hbar*v_debye*qD/kB
k_ratio = kF/qD

# Test: second moment of the thermal window
second_moment = quad(lambda y: y*y*window(y), -50, 50, epsabs=1e-12)[0]
assert abs(second_moment - pi**2/3) < 1e-9

# Test: kinetic heat current at zero particle current, without using L0
xi, w_xi = gauss(-40, 40, 500)
energy = EF + xi*kB*T
w_energy = w_xi*kB*T
states = (2*m/hbar**2)**1.5*np.sqrt(energy)/(2*pi**2)
transport = states*(2*energy/(3*m))*tau
dT, dE = 0.1, 0.003*kB*T
f_T = (fermi((energy-EF)/(kB*(T+dT))) - fermi((energy-EF)/(kB*(T-dT))))/(2*dT)
f_E = (fermi((energy+dE-EF)/(kB*T)) - fermi((energy-dE-EF)/(kB*T)))/(2*dE)
force = -np.sum(w_energy*transport*f_T)/np.sum(w_energy*transport*f_E)
kappa_kinetic = np.sum(w_energy*transport*(energy-EF)*(f_T + force*f_E))
sigma_kinetic = -e**2*np.sum(w_energy*transport*f_E)
assert abs(sigma_kinetic*rho - 1) < 2e-4
assert abs(kappa_kinetic/kappa - 1) < 2e-4
assert abs(kappa - 42) < 0.5


# Test: finite-degeneracy correction and the order of its remainder
def lorenz_from_integrals(p, t):
    y, w = gauss(-45, 45, 600)
    weight = w*(1+t*y)**p*window(y)
    k0, k1, k2 = [np.sum(weight*y**j) for j in range(3)]
    return (k2/k0 - (k1/k0)**2)*3/pi**2


def degeneracy_shift(p, t):
    return pi**2*t**2*(8*p*(p-1)/15 - p**2/3)


remainders = [lorenz_from_integrals(1.5, t) - 1 - degeneracy_shift(1.5, t)
              for t in (0.01, 0.02)]
assert 14 < remainders[1]/remainders[0] < 18
t_fermi = kB*T/EF
shift_degenerate = degeneracy_shift(1.5, t_fermi)
assert abs(lorenz_from_integrals(1.5, t_fermi) - 1 - shift_degenerate) < 1e-8

# Test: electron averages for absorption of one phonon
for x_test in (0.7, 3.0):
    y, w = gauss(-60, 60, 600)
    pair = w*fermi(y)*expit(y+x_test)
    assert abs(np.sum(pair) - x_test/(1-np.exp(-x_test))) < 1e-8
    mean_product = np.sum(pair*y*(y+x_test))/np.sum(pair)
    assert abs(mean_product - (pi**2/3 - x_test**2/6)) < 1e-8


# Dissipation matrices of the linearized electron-phonon collision operator
def dissipation(x_debye, g, powers, mesh):
    y, wy = gauss(-60, 60, mesh)
    x, wx = gauss(0, x_debye, 30)
    X, Y = x[:, None], y[None, :]
    weight = wx[:, None]*wy*X**2/np.expm1(X)*fermi(Y)*expit(Y+X)
    cosine = 1 - X**2/(2*g**2)
    before = [(Y/4)**p + 0*X for p in powers]
    after = [((Y+X)/4)**p for p in powers]
    size = len(powers)
    matrix = np.empty((size, size))
    for i in range(size):
        for j in range(size):
            turn = before[i]*after[j] + after[i]*before[j]
            same = before[i]*before[j] + after[i]*after[j]
            matrix[i, j] = 0.5*np.sum(weight*(same - turn*cosine))
    return matrix


def lorenz_ratio(x_debye, size, elastic_share=0.0, mesh=400):
    g = k_ratio*x_debye
    norm = dissipation(x_debye, g, [0], mesh)[0, 0]
    y, w = gauss(-60, 60, mesh)
    response = []
    for parity in (0, 1):
        powers = [parity + 2*i for i in range(size)]
        basis = np.array([(y/4)**p for p in powers])
        elastic = (basis*w*window(y)) @ basis.T
        phonon = dissipation(x_debye, g, powers, mesh)/norm
        matrix = elastic_share*elastic + (1-elastic_share)*phonon
        drive = basis @ (w*window(y)*y**parity)
        response.append(drive @ np.linalg.solve(matrix, drive))
    return response[1]/response[0]*3/pi**2


def debye_integral(n, x_debye):
    return quad(lambda x: x**n/(4*np.sinh(x/2)**2), 0, x_debye)[0]


def lorenz_formula(x_debye):
    g = k_ratio*x_debye
    ratio = debye_integral(7, x_debye)/debye_integral(5, x_debye)
    return 1/(1 + 3*g**2/pi**2 - ratio/(2*pi**2))


x_room = theta/T
for x_debye in (0.3, x_room, 5.0):
    assert abs(lorenz_ratio(x_debye, 1)/lorenz_formula(x_debye) - 1) < 1e-7
assert abs(lorenz_ratio(0.05, 3) - 1) < 2e-3
ratio_formula = lorenz_formula(x_room)
ratio_three = lorenz_ratio(x_room, 3)
ratio_phonon = lorenz_ratio(x_room, 4)
ratio_half = lorenz_ratio(x_room, 4, elastic_share=0.5)
basis_shift = ratio_phonon - ratio_three
mesh_shift = lorenz_ratio(x_room, 4, mesh=600) - ratio_phonon
assert abs(basis_shift) < 3e-3
assert abs(mesh_shift) < 1e-6
assert abs(ratio_phonon - ratio_formula) < 0.03
assert ratio_phonon < ratio_half < 1

# Lattice conduction for an assumed range of phonon mean free paths
spacing = n_atoms**(-1/3)
long_path = 2e-9
heat_capacity = 3*n_atoms*kB
lattice_low = heat_capacity*v_debye*spacing/3
lattice_high = heat_capacity*v_debye*long_path/3
total_low = ratio_phonon*kappa + lattice_low
total_high = kappa + lattice_high

# Temperature of use: fixed elastic resistivity or phonon resistivity
x_use = theta/T_use
rho_growth = (T_use/T)**5*debye_integral(5, x_use)/debye_integral(5, x_room)
loss_room = T**3*dissipation(x_room, k_ratio*x_room, [0], 400)[0, 0]
loss_use = T_use**3*dissipation(x_use, k_ratio*x_use, [0], 400)[0, 0]
assert abs(loss_use/loss_room/rho_growth - 1) < 1e-7
kappa_use_elastic = L0*T_use/rho
kappa_use_phonon = L0*T_use/(rho*rho_growth)

print(f"Resistivity: {rho*1e8:.1f} microohm cm")
print(f"Temperature: {T:.0f} K")
print(f"Boltzmann constant / charge: {kB/e*1e6:.3f} uV/K")
print(f"Sommerfeld Lorenz number: {L0*1e8:.4f} e-8 W ohm/K^2")
print(f"Electronic conductivity L0 T/rho: {kappa:.2f} W/(m K)")
print(f"Same from kinetic calculation: {kappa_kinetic:.2f} W/(m K)")
print(f"Layer thickness: {thickness*1e6:.1f} um")
print(f"Heat flux: {heat_flux/1e4:.0f} W/cm2")
print(f"Layer resistance x area: {area_resistance*1e6:.3f} mm2 K/W")
print(f"Temperature drop: {temperature_drop:.3f} K")
print(f"Density (rough input): {density/1000:.1f} g/cm3")
print(f"Bulk modulus (rough input): {bulk_modulus/1e9:.0f} GPa")
print(f"Shear modulus (rough input): {shear_modulus/1e9:.0f} GPa")
print(f"Mean valence: {valence:.2f} electrons/atom")
print(f"Atom density: {n_atoms/1e28:.2f} e22 cm^-3")
print(f"Electron density: {n_el/1e28:.1f} e22 cm^-3")
print(f"Free-electron Fermi energy: {EF/e:.1f} eV")
print(f"Thermal energy / Fermi energy: {t_fermi:.5f}")
print(f"Scattering time: {tau*1e15:.2f} fs")
print(f"Electron mean free path: {electron_path*1e9:.1f} nm")
print(f"kF x mean free path: {kF*electron_path:.0f}")
print(f"Mean sound speed: {v_debye:.0f} m/s")
print(f"Debye temperature: {theta:.0f} K")
print(f"kF/qD: {k_ratio:.3f}")
print(f"g at 300 K: {k_ratio*x_room:.3f}")
print(f"Degeneracy shift of L/L0: {shift_degenerate:.1e}")
print(f"L/L0, phonons, one-function formula: {ratio_formula:.4f}")
print(f"L/L0, phonons, four functions: {ratio_phonon:.4f}")
print(f"Shift from three to four functions: {basis_shift:.1e}")
print(f"Shift from 400 to 600 mesh points: {mesh_shift:.1e}")
print(f"L/L0, half elastic: {ratio_half:.4f}")
print(f"Electronic, all phonon: {ratio_phonon*kappa:.1f} W/(m K)")
print(f"Electronic, half elastic: {ratio_half*kappa:.1f} W/(m K)")
print(f"Short phonon path (atom spacing): {spacing*1e9:.2f} nm")
print(f"Long phonon path (assumed): {long_path*1e9:.1f} nm")
print(f"Lattice part, short path: {lattice_low:.1f} W/(m K)")
print(f"Lattice part, long path: {lattice_high:.1f} W/(m K)")
print(f"Total, low model case: {total_low:.1f} W/(m K)")
print(f"Total, high model case: {total_high:.1f} W/(m K)")
print(f"Temperature of use: {T_use:.0f} K")
print(f"Phonon resistivity growth from 300 K: {rho_growth:.3f}")
print(f"L0 T/rho at use, fixed rho: {kappa_use_elastic:.1f} W/(m K)")
print(f"L0 T/rho at use, phonon rho: {kappa_use_phonon:.1f} W/(m K)")
print("all good")
```

Printed output:

```
Resistivity: 17.5 microohm cm
Temperature: 300 K
Boltzmann constant / charge: 86.173 uV/K
Sommerfeld Lorenz number: 2.4430 e-8 W ohm/K^2
Electronic conductivity L0 T/rho: 41.88 W/(m K)
Same from kinetic calculation: 41.88 W/(m K)
Layer thickness: 5.0 um
Heat flux: 100 W/cm2
Layer resistance x area: 0.119 mm2 K/W
Temperature drop: 0.119 K
Density (rough input): 8.3 g/cm3
Bulk modulus (rough input): 85 GPa
Shear modulus (rough input): 45 GPa
Mean valence: 2.36 electrons/atom
Atom density: 5.64 e22 cm^-3
Electron density: 13.3 e22 cm^-3
Free-electron Fermi energy: 9.5 eV
Thermal energy / Fermi energy: 0.00272
Scattering time: 1.52 fs
Electron mean free path: 2.8 nm
kF x mean free path: 44
Mean sound speed: 2593 m/s
Debye temperature: 296 K
kF/qD: 1.057
g at 300 K: 1.043
Degeneracy shift of L/L0: -2.5e-05
L/L0, phonons, one-function formula: 0.7703
L/L0, phonons, four functions: 0.7697
Shift from three to four functions: -6.6e-05
Shift from 400 to 600 mesh points: 0.0e+00
L/L0, half elastic: 0.8701
Electronic, all phonon: 32.2 W/(m K)
Electronic, half elastic: 36.4 W/(m K)
Short phonon path (atom spacing): 0.26 nm
Long phonon path (assumed): 2.0 nm
Lattice part, short path: 0.5 W/(m K)
Lattice part, long path: 4.0 W/(m K)
Total, low model case: 32.8 W/(m K)
Total, high model case: 45.9 W/(m K)
Temperature of use: 400 K
Phonon resistivity growth from 300 K: 1.365
L0 T/rho at use, fixed rho: 55.8 W/(m K)
L0 T/rho at use, phonon rho: 40.9 W/(m K)
all good
```
